FERROELECTRIC DOMAIN STATES OF LiNbO₃: COUNT POLAR DIRECTIONS, NOT AXES

Premises and conventions
G is the point group of the prototype, and |G| is the number of its operations. A spontaneous polarisation P is the sole cause of the symmetry loss, and no field or stress is applied. A domain state is an orientation state; separate domains with the same orientation count once. For LiNbO₃ take G = −3m and P along the threefold axis z.

WRONG ATTEMPT (do not use)
(1) −3m has 12 operations.
(2) Each of them maps the z axis onto itself.
(3) An operation that maps the polar axis onto itself leaves the domain state unchanged.
(4) The number of states is therefore 12/12 = 1. [WRONG]

Symptom
If there were one state, every operation of −3m would leave it unchanged, including the inversion. But the inversion turns P into −P, so an unchanged state would need P = −P, that is P = 0. This contradicts the premise that the crystal is polarised.

Faulty line
Line (3). An axis is a line without an arrow, whereas P has an arrow. An operation can keep the line and still reverse P.

Mended derivation
The symmetry group of the vector P is ∞m, with its ∞ axis along P. By the Curie principle the polarised crystal keeps the operations common to prototype and polarisation:

F = G ∩ ∞m

F therefore consists of the operations of G that leave P unchanged, arrow included. Sort the operations of −3m by their effect on P:

P → P
• identity: 1
• threefold rotations about z: 2
• mirror planes containing z: 3

P → −P
• inversion: 1
• threefold rotations combined with inversion: 2
• twofold rotations perpendicular to z: 3

The first group is F = 3m, with |F| = 6.

Two operations g and h of G produce the same state if gP = hP, which means that g⁻¹h belongs to F. Each state is thus produced by |F| operations, and

number of states = |G|/|F| = 12/6 = 2

The states are +P and −P.

Are they also ferroelastic?
A species is ferroelastic if a symmetric second-rank tensor, such as strain, has more independent components in F than in G. The inversion leaves such a tensor unchanged, and −3m is 3m plus the products of its operations with the inversion. Both groups therefore allow the same two components, ε_xx = ε_yy and ε_zz. The species −3m → 3m is not ferroelastic, and +P and −P have the same strain.

Size of the error
The slip gives 1 state instead of 2. The count is too small by a factor of 2, and the antiparallel state is lost.

The same slip in a cubic prototype
If G contains an operation that reverses P, twice |F| operations keep the axis, so counting axes halves the result. m-3m contains the inversion, so this happens for every direction of P. With |G| = 48:

P along | F (Schoenflies symbol) | states | axes (wrong count)
[001] | C₄ᵥ | 6 | 3
[111] | C₃ᵥ | 8 | 4
[110] | C₂ᵥ | 12 | 6
other direction in a mirror plane | Cₛ | 24 | 12
direction in no mirror plane | C₁ | 48 | 24